**Triangular-well ground level at a silicon/oxide interface**

The program tests $E_0=\lambda(\hbar^2/2m)^{1/3}(eF)^{2/3}$, where $m$ is the mass normal to the interface, $F$ the field in the silicon, and $-\lambda$ the first zero of the decaying solution of $u''=su$. For $F=0.5$ MV/cm and $m=0.916\,m_0$ it prints $\lambda=2.338$ and $E_0=0.110$ eV above the band edge at the interface. It asserts that the zero found from power series agrees with a library Airy zero, and that the level formula agrees with finite-difference diagonalization for five pairs of field and mass. The moments $\langle z\rangle$, $\langle z^2\rangle$ and $\langle T^2\rangle$ are compared with the numerical ground state. Estimates for the finite barrier, the inversion and depletion charge and the image force are compared with separate diagonalizations, and the subband filling and tunnelling formulas with quadrature. The output shows that the inversion charge lowers the level by about 9 meV if it supplies half the surface field and sits wholly in the ground subband, and that the image force raises it by about 13 meV if the oxide is very thick, each effect taken alone. With the electrons spread over all subbands at 300 K the lowering is nearer 7 meV, and with a metal gate behind 5 nm of oxide the rise is nearer 8 meV; the program covers neither case. Barrier height, oxide mass, permittivities, band bending and nonparabolicity are rough typical values, and exchange, correlation and roughness are not included.

## Verification by program

```python
"""Ground level of an electron in a triangular well at a silicon/oxide interface.

Result under test: E0 = lam * (hbar^2/2m)^(1/3) * (e F)^(2/3), lam = 2.338...
  m   mass along the interface normal      F  field inside the silicon
  z   distance from the interface (z > 0)  E0 energy above the band edge at z = 0
  lam minus the first zero of the decaying solution of u'' = s u
The wall at z = 0 is impenetrable and the field is uniform.
Working units are eV and nm. Later parts size some of the effects left out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

KIN0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
SLOPE_PER_MVCM = 0.1                                      # eV/nm per MV/cm

# Inputs; those from eps_si onward are rough typical values
field = 0.5          # MV/cm, in silicon
mass = 0.916         # normal mass / m0
mass_light = 0.19    # normal mass of the other valleys / m0
eps_si, eps_ox = 11.7, 3.9
barrier = 3.1        # eV
mass_ox = 0.5        # oxide tunnelling mass / m0
t_ox = 5.0           # nm
bending = 0.9        # eV, depletion band bending
alpha = 0.5          # 1/eV, nonparabolicity
share = 0.5          # part of surface field due to inversion electrons
temperature = 300.0  # K


# Power series for u'' = s u
def series_pair(s, terms=60):
    f_term, g_term = 1.0, s
    f_sum, g_sum = f_term, g_term
    for k in range(1, terms):
        f_term *= s**3 / ((3 * k) * (3 * k - 1))
        g_term *= s**3 / ((3 * k + 1) * (3 * k))
        f_sum += f_term
        g_sum += g_term
    return f_sum, g_sum


def series_ratio(s):
    f_val, g_val = series_pair(s)
    return f_val / g_val


ratio = series_ratio(6.0)


def decaying(s):
    f_val, g_val = series_pair(s)
    return f_val - ratio * g_val


lam = -brentq(decaying, -2.34, -2.33)
assert abs(lam + ai_zeros(1)[0][0]) < 1e-6
assert all(decaying(s) > 0 for s in np.linspace(-2.33, 0, 200))


def level(field_mvcm, m_rel, zero=lam):
    slope_here = field_mvcm * SLOPE_PER_MVCM
    return zero * (KIN0 / m_rel * slope_here**2) ** (1 / 3)


# Direct diagonalization on a grid with u = 0 at both ends
step = 0.01
z = step * np.arange(1, 2500)


def ground_state(potential, m_rel):
    kin = KIN0 / m_rel / step**2
    energy, vec = eigh_tridiagonal(2 * kin + potential,
                                   -kin * np.ones(len(z) - 1),
                                   select='i', select_range=(0, 0))
    u = vec[:, 0]
    return energy[0], u**2 / (np.sum(u**2) * step)


for test_field, test_mass in [(0.5, 0.916), (0.2, 0.916), (1.0, 0.916),
                              (0.5, 0.19), (0.5, 0.4)]:
    e_grid, _ = ground_state(test_field * SLOPE_PER_MVCM * z, test_mass)
    assert abs(e_grid / level(test_field, test_mass) - 1) < 2e-4

slope = field * SLOPE_PER_MVCM
kin_si = KIN0 / mass
length = (kin_si / slope) ** (1 / 3)
E0 = level(field, mass)
E_num, dens = ground_state(slope * z, mass)
assert abs(E0 - 0.11) < 0.005

# Moments of the position
z_mean = 2 * E0 / (3 * slope)
z2_mean = 8 / 15 * (E0 / slope) ** 2
assert abs(np.sum(dens * z) * step / z_mean - 1) < 1e-3
assert abs(np.sum(dens * z**2) * step / z2_mean - 1) < 1e-3

# Finite oxide barrier: estimate, then grid with position-dependent mass
field_ox = field * eps_si / eps_ox
slope_ox = field_ox * SLOPE_PER_MVCM
kappa = np.sqrt((barrier - E0) * mass_ox / KIN0)
wall_shift = mass_ox / (mass * kappa)
barrier_est = -slope * wall_shift
nodes = np.arange(-299, 2500)
bonds = np.arange(-300, 2500) + 0.5
bond_kin = np.where(bonds < 0, KIN0 / mass_ox, kin_si) / step**2
pot = np.where(nodes < 0, barrier + slope_ox * nodes * step,
               slope * nodes * step)
pot[nodes == 0] = barrier / 2
e_barrier = eigh_tridiagonal(bond_kin[:-1] + bond_kin[1:] + pot,
                             -bond_kin[1:-1], eigvals_only=True,
                             select='i', select_range=(0, 0))[0]
barrier_shift = e_barrier - E_num
assert abs(barrier_est / barrier_shift - 1) < 0.05


# Field weakened by inversion electrons, all taken to be in the ground subband;
# surface field held fixed
def screening(density):
    padded = np.concatenate(([0.0], density))
    inside = cumulative_trapezoid(padded, dx=step, initial=0)
    return -share * slope * cumulative_trapezoid(inside, dx=step, initial=0)[1:]


airy_dens = airy(z / length - lam)[0] ** 2
airy_dens /= np.sum(airy_dens) * step
charge_first = np.sum(airy_dens * screening(airy_dens)) * step
dens_sc, e_old = dens.copy(), E_num
for _ in range(60):
    e_sc, dens_new = ground_state(slope * z + screening(dens_sc), mass)
    dens_sc = 0.5 * dens_sc + 0.5 * dens_new
    change, e_old = abs(e_sc - e_old), e_sc
assert change < 1e-8
charge_shift = e_sc - E_num
assert abs(charge_first / charge_shift - 1) < 0.15

# Field weakened by depletion charge
slope_dep = (1 - share) * slope
width_dep = 2 * bending / slope_dep
depletion_shift = -slope_dep * z2_mean / (2 * width_dep)
e_dep, _ = ground_state(slope * z - slope_dep * z**2 / (2 * width_dep), mass)
assert abs(depletion_shift / (e_dep - E_num) - 1) < 0.1

# Image potential for an infinitely thick oxide without a gate
image = (const.e / (16 * np.pi * const.epsilon_0) * 1e9
         * (eps_si - eps_ox) / (eps_si * (eps_si + eps_ox)))
image_first = image * np.sum(airy_dens / z) * step
e_image, _ = ground_state(slope * z + image / z, mass)
image_shift = e_image - E_num
assert 0 < image_first - image_shift < 0.2 * image_first

# Nonparabolic band: <T^2> = E0^2/5, tested with the grid density
t2_mean = E0**2 / 5
assert abs(np.sum(dens * (E_num - slope * z) ** 2) * step / t2_mean - 1) < 5e-3
nonpar_shift = -alpha * t2_mean

# Subband filling at the working temperature, with the levels of the bare
# triangular well (hard wall, no screening by the electrons)
kT = const.k * temperature / const.e
dos0 = const.m_e / (np.pi * const.hbar**2) * const.e * 1e-4   # 1/(eV cm^2)
zeros = -ai_zeros(20)[0]
E1 = level(field, mass, zeros[1])
E_light = level(field, mass_light)
bands = [(level(field, mass, a), 2 * mass_light) for a in zeros]
bands += [(level(field, mass_light, a), 4 * np.sqrt(mass * mass_light))
          for a in zeros]


def filling(e_sub, weight, fermi):
    return weight * dos0 * kT * np.logaddexp(0, (fermi - e_sub) / kT)


n_inv = share * eps_si * const.epsilon_0 * field * 1e8 / const.e * 1e-4
fermi = brentq(lambda mu: sum(filling(e, w, mu) for e, w in bands) / n_inv - 1,
               -0.5, 0.5)
n_ground = filling(*bands[0], fermi)
integral = quad(lambda e: 1 / (1 + np.exp((e - fermi) / kT)), E0, E0 + 40 * kT)[0]
assert abs(bands[0][1] * dos0 * integral / n_ground - 1) < 1e-6

# Tunnelling through the oxide
top = barrier - E0
far = top - slope_ox * t_ox
assert far > 0
exponent = (4 / 3 * np.sqrt(mass_ox / KIN0) * (top**1.5 - far**1.5) / slope_ox)
exponent_num = 2 * quad(lambda x: np.sqrt((top - slope_ox * x) * mass_ox / KIN0),
                        0, t_ox)[0]
assert abs(exponent / exponent_num - 1) < 1e-8

print(f"field in silicon             {field:.2f} MV/cm")
print(f"normal mass                  {mass:.3f} m0")
for s in (2.0, 3.0, 4.0, 6.0):
    print(f"series ratio f/g at s={s:.0f}      {series_ratio(s):.6f}")
for s in (-2.33, -2.34):
    f_val, g_val = series_pair(s)
    print(f"s={s:.2f}: f, g, f-r*g  {f_val:.5f} {g_val:.5f} {decaying(s):.5f}")
print(f"lambda                       {lam:.5f}")
print(f"minimum zero spacing         {np.pi / np.sqrt(2.34):.3f}")
print(f"hbar^2/(2 m0)                {KIN0:.6f} eV nm^2")
print(f"hbar^2/(2 m)                 {kin_si:.6f} eV nm^2")
print(f"force eF                     {slope:.4f} eV/nm")
print(f"length l                     {length:.4f} nm")
print(f"energy unit eF*l             {slope * length:.5f} eV")
print(f"ground energy E0, formula    {E0:.5f} eV")
print(f"ground energy E0, grid       {E_num:.5f} eV")
print(f"ground energy E0             {E0 * 1000:.1f} meV")
print(f"mean distance <z>            {z_mean:.3f} nm")
print(f"classical turning point      {E0 / slope:.3f} nm")
print(f"mean square <z^2>            {z2_mean:.3f} nm^2")
print(f"E0 if 0.5 MV/cm is in oxide  {level(field * eps_ox / eps_si, mass):.4f} eV")
print(f"permittivities Si, oxide     {eps_si:.1f} {eps_ox:.1f}")
print(f"barrier, oxide mass          {barrier:.1f} eV, {mass_ox:.1f} m0")
print(f"decay constant in oxide      {kappa:.3f} 1/nm")
print(f"wall displacement d          {wall_shift:.4f} nm")
print(f"barrier shift, estimate      {barrier_est:.5f} eV")
print(f"barrier shift, grid          {barrier_shift:.5f} eV")
print(f"inversion share of field     {share:.2f}")
print(f"inversion density            {n_inv:.3e} 1/cm^2")
print(f"charge shift, first order    {charge_first:.5f} eV")
print(f"charge shift, self-consist.  {charge_shift:.5f} eV")
print(f"band bending                 {bending:.2f} eV")
print(f"depletion width              {width_dep:.1f} nm")
print(f"depletion shift              {depletion_shift:.5f} eV")
print(f"image coefficient            {image:.5f} eV nm")
print(f"image shift, first order     {image_first:.5f} eV")
print(f"image shift, grid            {image_shift:.5f} eV")
print(f"nonparabolicity alpha        {alpha:.2f} 1/eV")
print(f"nonparabolic shift           {nonpar_shift:.5f} eV")
print(f"temperature, kT              {temperature:.0f} K, {kT:.5f} eV")
print(f"second level, same valleys   {E1:.4f} eV")
print(f"lowest level, mass {mass_light:.2f}      {E_light:.4f} eV")
print(f"Fermi level minus E0         {fermi - E0:.4f} eV")
print(f"ground share, bare well      {n_ground / n_inv:.3f}")
print(f"oxide field                  {field_ox:.2f} MV/cm")
print(f"oxide thickness              {t_ox:.1f} nm")
print(f"tunnelling exponent          {exponent:.1f}")
print(f"log10 of tunnelling factor   {-exponent / np.log(10):.1f}")
print("all tests passed")
```

Running it gives:

```
field in silicon             0.50 MV/cm
normal mass                  0.916 m0
series ratio f/g at s=2      0.756252
series ratio f/g at s=3      0.730198
series ratio f/g at s=4      0.729040
series ratio f/g at s=6      0.729011
s=-2.33: f, g, f-r*g  -0.36137 -0.51767 0.01601
s=-2.34: f, g, f-r*g  -0.37090 -0.50364 -0.00374
lambda                       2.33811
minimum zero spacing         2.054
hbar^2/(2 m0)                0.038100 eV nm^2
hbar^2/(2 m)                 0.041594 eV nm^2
force eF                     0.0500 eV/nm
length l                     0.9405 nm
energy unit eF*l             0.04702 eV
ground energy E0, formula    0.10995 eV
ground energy E0, grid       0.10995 eV
ground energy E0             109.9 meV
mean distance <z>            1.466 nm
classical turning point      2.199 nm
mean square <z^2>            2.579 nm^2
E0 if 0.5 MV/cm is in oxide  0.0529 eV
permittivities Si, oxide     11.7 3.9
barrier, oxide mass          3.1 eV, 0.5 m0
decay constant in oxide      6.264 1/nm
wall displacement d          0.0871 nm
barrier shift, estimate      -0.00436 eV
barrier shift, grid          -0.00433 eV
inversion share of field     0.50
inversion density            1.616e+12 1/cm^2
charge shift, first order    -0.00916 eV
charge shift, self-consist.  -0.00894 eV
band bending                 0.90 eV
depletion width              72.0 nm
depletion shift              -0.00045 eV
image coefficient            0.01538 eV nm
image shift, first order     0.01366 eV
image shift, grid            0.01315 eV
nonparabolicity alpha        0.50 1/eV
nonparabolic shift           -0.00121 eV
temperature, kT              300 K, 0.02585 eV
second level, same valleys   0.1922 eV
lowest level, mass 0.19      0.1857 eV
Fermi level minus E0         -0.0274 eV
ground share, bare well      0.756
oxide field                  1.50 MV/cm
oxide thickness              5.0 nm
tunnelling exponent          58.5
log10 of tunnelling factor   -25.4
all tests passed
```
